# Where an inverse-cube adatom repulsion equals the thermal energy: verification in Python

```python
"""Result under test: for the pair repulsion U(r) = A/r^3 with
A = 0.10 eV nm^3, U equals kT at 300 K when r = (A/kT)^(1/3), about 1.6 nm.
r: adatom separation (nm); k: Boltzmann constant; T: temperature (K).
The repulsion is modelled by charges q at height d above a conductor,
with dipole p = q d. Charges are in units of e, dipoles in e nm.
Energies are in eV. Pair energies are counted once per pair.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

strength = 0.10
temperature = 300.0
site_spacing = 0.28        # rough close-packed transition-metal value, nm
polarizability = 0.03      # rough effective polarizability volume, nm^3
extra_energy = 0.003       # assumed electron-mediated allowance, eV

k_ev = const.k / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def pair_energy(r, a=strength):
    return a / r**3


def crossing_formula(a, temp):
    return (a / (k_ev * temp)) ** (1 / 3)


def crossing_root(energy, temp):
    return brentq(lambda r: energy(r) - k_ev * temp, 0.3, 20.0, xtol=1e-13)


thermal = k_ev * temperature
r_star = crossing_formula(strength, temperature)

# The crossing formula against a root search, for several strengths and T.
for a in (0.02, 0.10, 0.30):
    for temp in (100.0, 300.0, 600.0):
        root = crossing_root(lambda r: pair_energy(r, a), temp)
        assert abs(root / crossing_formula(a, temp) - 1) < 1e-9
assert round(r_star, 1) == 1.6

# Small-change sensitivity, from finite differences of numerical roots.
step = 1e-3
root_up = crossing_root(lambda r: pair_energy(r, strength * (1 + step)),
                        temperature)
root_down = crossing_root(lambda r: pair_energy(r, strength * (1 - step)),
                          temperature)
slope_strength = (root_up - root_down) / (2 * step * r_star)
root_hot = crossing_root(pair_energy, temperature * (1 + step))
root_cold = crossing_root(pair_energy, temperature * (1 - step))
slope_temperature = (root_hot - root_cold) / (2 * step * r_star)
assert abs(slope_strength - 1 / 3) < 1e-5
assert abs(slope_temperature + 1 / 3) < 1e-5


# Electrostatic origin: work done against the lateral force on a real charge.
def work_from_force(r, charge, height):
    def force(x):
        image_part = x / (x**2 + 4 * height**2) ** 1.5
        return coulomb * charge**2 * (1 / x**2 - image_part)
    return quad(force, r, np.inf, epsabs=1e-12, epsrel=1e-9, limit=200)[0]


def charge_image_energy(r, charge, height):
    return coulomb * charge**2 * (1 / r - 1 / np.hypot(r, 2 * height))


dipole = np.sqrt(strength / (2 * coulomb))
debye = 1e-21 / const.c
dipole_debye = dipole * const.e * 1e-9 / debye
small_height = 0.01
far_work = work_from_force(r_star, dipole / small_height, small_height)
assert abs(far_work / pair_energy(r_star) - 1) < 1e-3
for charge in (1.0, 0.7):
    for r in (0.8, r_star, 3.0):
        work = work_from_force(r, charge, dipole / charge)
        closed = charge_image_energy(r, charge, dipole / charge)
        assert abs(work / closed - 1) < 1e-6


# Boltzmann weight from counting states of a large oscillator bath.
def log_bath_states(quanta, oscillators):
    return (gammaln(quanta + oscillators) - gammaln(quanta + 1)
            - gammaln(oscillators))


oscillators = 1e5
quantum = 0.05 * thermal
bath_quanta = oscillators / np.expm1(quantum / thermal)


def counted_weight(r):
    taken = pair_energy(r) / quantum
    return np.exp(log_bath_states(bath_quanta - taken, oscillators)
                  - log_bath_states(bath_quanta, oscillators))


for r in (1.2, r_star, 2.5):
    expected = np.exp(-pair_energy(r) / thermal)
    assert abs(counted_weight(r) / expected - 1) < 1e-4

# Triangular-array sum: explicit terms plus continuum tail, against zetas.
cutoff = 300.0
index = np.arange(-360, 361)
i, j = np.meshgrid(index, index)
squared = (i**2 + i * j + j**2).astype(float)
inside = (squared > 0) & (squared <= cutoff**2)
array_sum = np.sum(squared[inside] ** -1.5)
array_sum += 2 * np.pi / (np.sqrt(3) / 2) / cutoff
s = mp.mpf(3) / 2
l_series = 3**(-s) * (mp.zeta(s, mp.mpf(1) / 3) - mp.zeta(s, mp.mpf(2) / 3))
assert abs(array_sum - float(6 * mp.zeta(s) * l_series)) < 1e-4
r_layer = crossing_formula(strength * array_sum / 2, temperature)


# Mutual depolarization: closed form against direct energy minimization.
def depolarized_energy(r):
    return pair_energy(r) / (1 + 2 * polarizability / r**3)


def two_dipole_energy(moments, r):
    distortion = np.sum((moments - dipole) ** 2) / (2 * polarizability)
    return distortion + 2 * moments[0] * moments[1] / r**3


for r in (0.8, r_star):
    best = minimize(two_dipole_energy, [dipole, dipole], args=(r,),
                    method="Nelder-Mead",
                    options={"xatol": 1e-10, "fatol": 1e-15,
                             "maxiter": 2000})
    assert abs(coulomb * best.fun / depolarized_energy(r) - 1) < 1e-6
r_depolarized = crossing_root(depolarized_energy, temperature)

# Allowed separations and coverage on a triangular site lattice.
distances = site_spacing * np.sqrt(np.unique(squared[inside]))
site_below = distances[distances < r_star].max()
site_above = distances[distances > r_star].min()
assert pair_energy(site_below) > thermal > pair_energy(site_above)
coverage = (site_spacing / r_star) ** 2


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Repulsion strength A", strength, "eV nm^3", 2)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", thermal, "eV", 5)
show("Ratio A/kT", strength / thermal, "nm^3", 3)
show("Crossing separation r*", r_star, "nm", 3)
show("Crossing separation r*", 10 * r_star, "angstrom", 2)
show("Pair energy at 1.6 nm", pair_energy(1.6), "eV", 5)
show("Pair energy at 1.6 nm over kT", pair_energy(1.6) / thermal, "", 3)
for r in (1.0, 2.0, 3.0):
    show(f"U/kT at {r:.1f} nm", pair_energy(r) / thermal, "", 3)
show("Pair weight at r*, from bath counting", counted_weight(r_star), "", 3)
show("Relative slope of r* with A", slope_strength, "", 3)
show("Relative slope of r* with T", slope_temperature, "", 3)
for factor in (0.8, 1.2):
    show(f"r* with A times {factor:.1f}",
         crossing_formula(factor * strength, temperature), "nm", 3)
for temp in (100.0, 200.0, 400.0):
    show(f"r* at {temp:.0f} K", crossing_formula(strength, temp), "nm", 3)
show("Coulomb constant e^2/(4 pi eps0)", coulomb, "eV nm", 4)
show("Dipole p inferred from A", dipole, "e nm", 4)
show("Dipole p inferred from A", dipole_debye, "debye", 2)
for charge in (1.0, 0.7):
    height = dipole / charge
    ratio = charge_image_energy(r_star, charge, height) / thermal
    crossing = crossing_root(
        lambda r: charge_image_energy(r, charge, height), temperature)
    show(f"Height d for charge {charge:.1f} e", height, "nm", 3)
    show(f"Full energy at r* over kT, {charge:.1f} e", ratio, "", 3)
    show(f"Crossing with finite height, {charge:.1f} e", crossing, "nm", 3)
show("Polarizability volume (rough)", polarizability, "nm^3", 2)
show("Depolarized energy at r* over kT",
     depolarized_energy(r_star) / thermal, "", 3)
show("Crossing with depolarization", r_depolarized, "nm", 3)
show("Assumed extra interaction", 1000 * extra_energy, "meV", 1)
for sign in (-1, 1):
    crossing = crossing_root(
        lambda r: pair_energy(r) + sign * extra_energy, temperature)
    show(f"Crossing with extra {sign * 1000 * extra_energy:+.0f} meV",
         crossing, "nm", 3)
show("Site spacing (rough)", site_spacing, "nm", 2)
show("Nearest site separation below r*", site_below, "nm", 3)
show("U/kT there", pair_energy(site_below) / thermal, "", 3)
show("Nearest site separation above r*", site_above, "nm", 3)
show("U/kT there", pair_energy(site_above) / thermal, "", 3)
show("Coverage with triangular spacing r*", coverage, "monolayer", 4)
show("Triangular-array sum S", array_sum, "", 3)
show("Array energy per adatom at spacing r* over kT",
     array_sum / 2 * pair_energy(r_star) / thermal, "", 2)
show("Spacing where array energy per adatom is kT", r_layer, "nm", 2)
print("finished without a failed check")
```

It prints:

```
Repulsion strength A: 0.10 eV nm^3
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Ratio A/kT: 3.868 nm^3
Crossing separation r*: 1.570 nm
Crossing separation r*: 15.70 angstrom
Pair energy at 1.6 nm: 0.02441 eV
Pair energy at 1.6 nm over kT: 0.944
U/kT at 1.0 nm: 3.868
U/kT at 2.0 nm: 0.484
U/kT at 3.0 nm: 0.143
Pair weight at r*, from bath counting: 0.368
Relative slope of r* with A: 0.333
Relative slope of r* with T: -0.333
r* with A times 0.8: 1.457 nm
r* with A times 1.2: 1.668 nm
r* at 100 K: 2.264 nm
r* at 200 K: 1.797 nm
r* at 400 K: 1.426 nm
Coulomb constant e^2/(4 pi eps0): 1.4400 eV nm
Dipole p inferred from A: 0.1863 e nm
Dipole p inferred from A: 8.95 debye
Height d for charge 1.0 e: 0.186 nm
Full energy at r* over kT, 1.0 e: 0.960
Crossing with finite height, 1.0 e: 1.548 nm
Height d for charge 0.7 e: 0.266 nm
Full energy at r* over kT, 0.7 e: 0.921
Crossing with finite height, 0.7 e: 1.525 nm
Polarizability volume (rough): 0.03 nm^3
Depolarized energy at r* over kT: 0.985
Crossing with depolarization: 1.562 nm
Assumed extra interaction: 3.0 meV
Crossing with extra -3 meV: 1.513 nm
Crossing with extra +3 meV: 1.636 nm
Site spacing (rough): 0.28 nm
Nearest site separation below r*: 1.559 nm
U/kT there: 1.021
Nearest site separation above r*: 1.680 nm
U/kT there: 0.816
Coverage with triangular spacing r*: 0.0318 monolayer
Triangular-array sum S: 11.034
Array energy per adatom at spacing r* over kT: 5.52
Spacing where array energy per adatom is kT: 2.77 nm
finished without a failed check
```
